Probability of No Nucleus in a Small Ferroelectric Capacitor

**Problem**

A ferroelectric capacitor with an area of one square micrometre is fully polarized in one direction. At time t = 0 a constant voltage of the opposite sign is applied. Nuclei of the reversed polarization then appear at random, at the rate J = 1×10¹² per square metre per second.

(a) Find the probability that the capacitor contains no nucleus after 3 s.

(b) Find the time at which this probability is exactly 5 percent, and the mean and median waiting times for the first nucleus.

(c) Once a nucleus has formed, its domain grows and takes away area in which later nuclei could have formed. Does this change the answer to (a)? Does it change the probability of finding exactly one nucleus?

(d) Let the capacitor be a lead zirconate titanate film, 100 nm thick, with 0.40 V across it at 300 K. Estimate how far the answer to (a) moves when the field, the temperature, the size, the edge or the supply of nucleation sites departs from the simple model.

**Assumptions**

The rate J counts nuclei per unit of area that has not yet switched. It is the same everywhere on the capacitor and does not change with time. What happens in one small patch during one short interval does not influence any other unswitched patch or any later interval. There is no nucleus at t = 0. "Nucleus" means a reversed region that has become large enough to survive and grow, whether or not its switching current can be seen yet.

**Solution of (a)**

First put the rate and the area into the same unit. One square metre is 10¹² µm², so

J = 1×10¹² m⁻² s⁻¹ = 1 µm⁻² s⁻¹.

With A = 1 µm², the rate for the whole unswitched capacitor is

λ = JA = 1 s⁻¹.

Let P₀(t) be the probability that no nucleus has formed up to time t. For the capacitor to be empty at t + dt, it must be empty at t and no nucleus may form in the following interval dt. The chance of a nucleus in that interval is λ dt, and the chance of two is of order dt² and drops out as dt → 0. The chance of none is therefore 1 − λ dt. Because the intervals are independent, the two probabilities multiply:

P₀(t + dt) = P₀(t) (1 − λ dt).

Subtract P₀(t) from both sides and divide by dt:

dP₀/dt = −λP₀.

Dividing by P₀ gives d(ln P₀)/dt = −λ. Integration from 0 to t, with P₀(0) = 1 and hence ln P₀(0) = 0, gives ln P₀ = −λt, or

P₀(t) = exp(−λt) = exp(−JAt).

The exponent is the number

μ = JAt = 1 µm⁻² s⁻¹ × 1 µm² × 3 s = 3.

This is the mean number of nuclei that would form in 3 s if the whole area stayed available. The answer is

P₀ = exp(−3) = 0.0498, or about 5 percent.

Among many identical capacitors treated in the same way, about one in twenty is still without a nucleus after 3 s. The other 95 percent have at least one.

**Why an expected number of three does not guarantee a nucleus**

The same result follows from a direct count. Divide the area and the waiting time into n equal space-time cells, each a small patch watched for a short interval. The mean number μ is shared equally, so each cell has the chance μ/n of holding a nucleus and the chance 1 − μ/n of holding none. All n cells must be empty:

P₀ ≈ (1 − μ/n)ⁿ.

To see how this approaches the exponential, take the logarithm and use ln(1 − x) = −x − x²/2 − … with x = μ/n:

n ln(1 − μ/n) = −μ − μ²/(2n) − …

Exponentiating, and expanding the small second term, gives

(1 − μ/n)ⁿ ≈ exp(−μ) [1 − μ²/(2n)].

The product therefore approaches its limit from below. For μ = 3 it is 0.0424 with 30 cells, 0.0490 with 300 cells and 0.0497 with 3000 cells.

The mean of three is an average over capacitors. Some have five or six nuclei, and these are balanced by others that have one or none.

The short-time limit is also useful. For μ much smaller than 1,

exp(−μ) ≈ 1 − μ,

with a leading error of μ²/2. In this regime the chance of at least one nucleus is nearly μ itself. At μ = 3 the linear form gives −2, which cannot be a probability. It fails because it adds the chances of nuclei in different cells as though no two of them could occur together.

Area and time enter only through their product. Doubling the area at fixed J and t has the same effect as doubling the time at fixed J and A: P₀ is squared. This is what independence requires, since two equal capacitors side by side are both empty with probability P₀ × P₀.

**Solution of (b)**

Set exp(−λt) = 0.05 = 1/20 and take the logarithm:

t = ln(20)/λ = 2.996 s.

The 5 percent point comes about 4 ms before 3 s, which is why the result in (a) is slightly below 5 percent.

The median wait is the time by which half of the capacitors have a nucleus. From exp(−λt) = 1/2,

t(median) = ln(2)/λ = 0.693 s.

For the mean wait we need the probability that the first nucleus forms between t and t + dt. The capacitor must be empty until t and then nucleate, which has the probability exp(−λt) λ dt. Hence

t(mean) = ∫₀^∞ t λ exp(−λt) dt.

Integrate by parts, using λ exp(−λt) = −d[exp(−λt)]/dt:

t(mean) = [−t exp(−λt)]₀^∞ + ∫₀^∞ exp(−λt) dt = 0 + 1/λ = 1 s.

The mean is longer than the median because a minority of capacitors wait much longer than the rest. Waiting does not bring such a capacitor closer to nucleation. The chance that it stays empty for a further time s, given that it is empty at t, is

P₀(t + s)/P₀(t) = exp(−λs),

which does not contain t. In this model, a capacitor that has survived 3 s again has a 5 percent chance of surviving the next 3 s.

**Solution of (c)**

Growth does not change P₀. Until the first nucleus forms there is no reversed domain, so the whole area A is available and the rate is λ. The derivation in (a) uses no other situation.

The probability P₁ of exactly one nucleus does change. Without loss of area, the first nucleus forms between s and s + ds with probability exp(−λs) λ ds, and the capacitor then stays free of further nuclei until t with probability exp(−λ(t − s)). Multiply and integrate over s:

P₁ = ∫₀^t exp(−λs) λ exp(−λ(t − s)) ds = λ exp(−λt) ∫₀^t ds = μ exp(−μ).

The s-dependence cancels in the exponent, which makes the integral simple. For μ = 3, P₁ = 3 × 0.0498 = 0.149.

With growth, let a(u) be the area that the first domain covers at a later time u. The rate for a second nucleus is then J[A − a(u)], and the factor exp(−λ(t − s)) is replaced by

exp(−J ∫ₛ^t [A − a(u)] du) = exp(−λ(t − s)) exp(J ∫ₛ^t a(u) du).

The last factor is greater than 1 for any growing domain. The first nucleus protects the capacitor from a second one, and P₁ rises.

A simulation shows the size of the effect. Each of 10 000 capacitors was divided into 10 × 10 patches and followed through 300 time steps of 0.01 s. In each step, each patch received a nucleus with probability 1 × 0.01 × 0.01 = 10⁻⁴. In a second count of the same events, every domain grew as a circle whose radius increased at 0.30 µm/s, and nuclei falling inside an existing domain were rejected. This wall speed was chosen so that growth matters within 3 s.

- The fraction of empty capacitors was 0.0489, with a standard error of 0.0022. This agrees with exp(−3). It is the same in both counts, since the first nucleus is never rejected.
- The fraction with exactly one nucleus was 0.148 without growth, in agreement with 0.149, and 0.239 with growth.
- The mean number of nuclei was 3.01 without growth and 2.20 with growth.

It follows that μ = 3 is the mean number actually formed only while the loss of area is negligible. In the expression for P₀, however, μ = JAt is correct at any wall speed.

**Solution of (d)**

*The operating point.* The field is the voltage divided by the thickness:

E = 0.40 V / 100 nm = 0.040 MV/cm.

This lies below the coercive field of typical lead zirconate titanate films, which is roughly 0.05 to 0.1 MV/cm. A wait of seconds belongs to such a weak drive. Memory capacitors are normally driven well above the coercive field and switch in far less than a second, so the given J is not typical of their write operation. It is taken here as the rate at 0.040 MV/cm and 300 K. The field is also only 0.04 of a rough breakdown field of 1 MV/cm, so immediate breakdown is not the main concern.

*Field.* Suppose that the nucleation rate follows Merz's law,

J ∝ exp(−Eₐ/E),

with the rough activation field Eₐ = 0.8 MV/cm. Then ln J = constant − Eₐ/E, and

d(ln J)/d(ln E) = E d(ln J)/dE = E × Eₐ/E² = Eₐ/E = 20.

To first order, a field change of 1 percent changes the rate by 20 percent. For a finite change from E to E′, the mean number becomes

μ′ = μ exp(Eₐ/E − Eₐ/E′).

Take an offset of 0.001 MV/cm, which is 2.5 percent of the applied field. It could come from a small built-in field in the film. At fixed area, time and temperature:

- E′ = 0.041 MV/cm: μ′ = 3 exp(20 − 19.51) = 4.89 and P₀ = 0.0075.
- E′ = 0.039 MV/cm: μ′ = 3 exp(20 − 20.51) = 1.80 and P₀ = 0.166.

The field enters through two exponentials, one inside the other, and a shift of 2.5 percent either way moves the answer from 5 percent to below 1 percent or to about 17 percent.

If the offset differs from one capacitor to the next, with a Gaussian spread of standard deviation 0.001 MV/cm about zero, the fraction of empty capacitors is the average of P₀ over that spread. This average is 0.083, well above 0.050. The reason lies in the curvature of P₀. Write μ′ = μeˣ, where x is the change in ln J, and let g(x) = exp(−μeˣ). Then

g′ = −μeˣ g,

g″ = (μ²e²ˣ − μeˣ) g.

At x = 0 the second derivative is μ(μ − 1) exp(−μ), which is positive for μ > 1. The gain on the low-field side therefore outweighs the loss on the high-field side. To first order in the offset, x has the standard deviation 20 × 0.025 = 0.5. The curvature term alone then raises P₀ by the factor

1 + ½ × 3 × 2 × 0.5² = 1.75,

which gives 0.087. The full average of 0.083 includes the higher terms.

*Temperature.* If nucleation is thermally activated, J ∝ exp(−U/kT). Matching this to Merz's law at the operating point gives the barrier

U = kT Eₐ/E = 20 kT = 0.517 eV at 300 K.

Hold U and the prefactor fixed and warm the film by 1 K. The rate rises by the factor

exp[(U/k)(1/300 K − 1/301 K)] = exp(20/301) = 1.069,

and P₀ falls to exp(−3 × 1.069) = 0.0405. This estimate assumes that the Merz exponent contains the whole barrier. Any further part of the barrier that does not depend on the field would be hidden in the prefactor of Merz's law, and it would make the rate more sensitive to temperature than found here.

*Size.* If each side is 20 nm longer at the same field, the area is 1.02² = 1.040 µm². The mean number rises to 3.12, and P₀ = 0.0441.

*Edge.* Patterning can damage the rim of a capacitor and make nucleation easier there. As a supposition, let a strip 10 nm wide along the edge nucleate ten times faster than the interior. Its area is

1² − 0.98² = 0.0396 µm².

The strip is already counted once in μ = 3, so the extra mean number is 9 × 0.0396 × 3 = 1.07. The total is 4.07 and P₀ = 0.0171. A strip that covers only 4 percent of the area lowers the answer by almost a factor of three. A rate measured on a large capacitor, where the edge has a small share of the area, can therefore mislead when it is scaled down to a small one.

*Nucleation sites.* Nuclei may form at a limited number N of weak sites, each able to start one nucleus. If each site fires at the rate k, it is still unused at time t with probability exp(−kt), and all N are unused with probability

[exp(−kt)]ᴺ = exp(−Nkt).

If every capacitor has the same N and Nk = λ, this is again exp(−λt). Using up sites cannot affect P₀, because none has been used before the first nucleus.

The result changes if the sites are scattered at random, so that N differs between capacitors. Let N follow a Poisson distribution with mean m, and choose k so that the average rate is still λ, which means kt = μ/m. Averaging over N gives

P₀ = Σ e⁻ᵐ (mᴺ/N!) exp(−Nkt) = e⁻ᵐ Σ [m exp(−kt)]ᴺ/N!

The sum over N from 0 to ∞ is the series of an exponential, so

P₀ = exp{−m[1 − exp(−μ/m)]}.

For m = 100 this is 0.0521, close to the simple result. For m = 10 it is 0.0749. When m is large, 1 − exp(−μ/m) ≈ μ/m and the formula returns to exp(−μ). At long times with fixed m and k, exp(−kt) vanishes and P₀ levels off at e⁻ᵐ, the fraction of capacitors that have no site at all. The simple exponential then fails completely: those capacitors never nucleate within this model.

*Switching on the voltage.* If the rate varies with time, the equation dP₀/dt = −λ(t)P₀ integrates to

P₀ = exp(−∫₀^t λ(t′) dt′).

During a voltage rise of 1 µs the rate lies between zero and its final value. The mean number lost is therefore at most 1 s⁻¹ × 1 µs = 10⁻⁶, which is negligible beside 3.

**What the number means for a real capacitor**

The value exp(−3) is exact for the stated model. For a real film it is only as good as the assumption that J is known, constant during the wait and equal for all capacitors at the actual internal field. Of the departures sized here, the field offset moves the result most, followed by the fast edge. The offset and the edge strip are assumed values, so this order could change in another film.

A measurement of the switching current adds one more difference. A nucleus must grow before its current can be detected, so the fraction of capacitors that show no signal after 3 s is at least as large as the fraction that have no nucleus. The numerical output below lists the values used in this solution.

Values computed for the example and the checks

```
nucleation rate J: 1e+12 per m^2 per s
same rate: 1.000 per um^2 per s
capacitor area: 1.000 um^2
rate for the capacitor: 1.000 per s
waiting time t: 3.0 s
mean number mu: 3.000
probability of no nucleus: 0.04979 = 4.98 percent
probability of at least one: 0.95021
linear guess 1 - mu: -2.000
product over 30 cells: 0.04239
product over 300 cells: 0.04904
product over 3000 cells: 0.04971
time for exactly 5 percent: 2.9957 s
mean wait: 1.000 s; median wait: 0.693 s
simulated capacitors: 10000
simulation wall speed: 0.30 um/s
simulated empty fraction, with growth: 0.0489
standard error of that fraction: 0.0022
one nucleus, formula without growth: 0.1494
one nucleus, simulated without growth: 0.1479
one nucleus, simulated with growth: 0.2387
mean count, simulated without growth: 3.009
variance, simulated without growth: 3.023
mean count, simulated with growth: 2.204
film thickness: 100 nm; voltage: 0.40 V
applied field: 0.040 MV/cm; temperature: 300 K
activation field (rough): 0.80 MV/cm
sensitivity dlnJ/dlnE: 20.00
field offset: 0.001 MV/cm = 2.5 percent
field higher: mu = 4.886, P0 = 0.0075
field lower: mu = 1.796, P0 = 0.1659
Gaussian field spread, average P0: 0.0834
barrier: 0.517 eV
1 K warmer: rate factor 1.0687, P0 = 0.0405
side longer by 20 nm: P0 = 0.0441
edge strip: 10 nm wide, 0.0396 um^2
edge ten times faster: mu = 4.069, P0 = 0.0171
random site number, mean 10: P0 = 0.0749
random site number, mean 100: P0 = 0.0521
voltage rise time: 1.0 us
mean number lost in the rise, at most: 1.0e-06
breakdown field (rough): 1.0 MV/cm
applied field / breakdown field: 0.040
```
